# Symmetry-allowed k·p terms as a null space, with a character count, part 1

(Sections cited here and not found follow in the second part.)

In a spinless two-band model with the space group of Cu2O, built from one \(s\) orbital on each O site, the two levels that meet at the zone-boundary point X stay together, with a splitting of 0.000000 eV, at \(\mathbf q=(0.3,0,0)/a\) from X. At \((0.3,0.2,0)/a\) they are 0.095 eV apart, and along \(q_z\) they separate linearly, although the crystal has both inversion and time reversal. Where the levels are forced to stick, and the lowest order at which they may part, is fixed by the list of terms that a k·p expansion about X may contain; the size of a splitting, such as 0.095 eV, and whether the coefficient of an allowed term is nonzero, depend on the model parameters. A tool that builds or fits a symmetry-adapted k·p Hamiltonian produces that list from four settings: the symmetry matrices of the bands, the treatment of time reversal, a rank tolerance, and the order of the expansion.

## What is being constrained

Take \(d\) bands at \(\mathbf k_0\), write \(\mathbf q=\mathbf k-\mathbf k_0\) in Cartesian components, and expand \(H(\mathbf q)=\sum_n H_n(\mathbf q)\), with \(H_n\) a Hermitian \(d\times d\) matrix whose entries are homogeneous polynomials of degree \(n\). This assumes that \(H\) is analytic at \(\mathbf q=0\) and is written in a basis that the symmetry operations map onto itself. A term that depends on the direction of \(\mathbf q\) as \(\mathbf q\to0\) lies outside the method.

A space-group operation \(g=\{R|\mathbf v\}\) sends \(\mathbf k\) to \(R\mathbf k\), and \(\Theta g\), with \(\Theta\) time reversal, sends it to \(-R\mathbf k\). The operations that constrain the expansion return \(\mathbf k_0\) to itself up to a reciprocal lattice vector: unitary \(g\) with \(R\mathbf k_0\equiv\mathbf k_0\), and antiunitary \(\Theta g\) with \(-R\mathbf k_0\equiv\mathbf k_0\). Modulo lattice translations, and with spin also modulo the \(2\pi\) rotation, they form a finite group \(\mathcal G\). An element acts on the bands as a unitary matrix \(U\), or as \(UK\) with \(K\) complex conjugation, and on \(\mathbf q\) as \(S=R\) or \(S=-R\). The condition is
\[
U\,H(\mathbf q)^{(*)}\,U^\dagger=H(S\mathbf q),
\]
where the star applies to antiunitary elements. Since \(S\) is linear, each degree \(n\) obeys it separately. Applying element 2 and then element 1 gives \(U_1[U_2H^{(*_2)}U_2^\dagger]^{(*_1)}U_1^\dagger=H(S_1S_2\mathbf q)\), so the product has matrix \(U_1U_2^{(*_1)}\), action \(S_1S_2\), and is antiunitary when exactly one factor is. The matrices multiply up to a phase: two products that give the same element of \(\mathcal G\) may differ by a lattice translation \(\mathbf T\), which contributes \(e^{-i\mathbf k_0\cdot\mathbf T}\), or by a \(2\pi\) spin rotation, which contributes \(-1\); each \(U\) may also be chosen with any phase, which adds further factors of modulus one. A phase of \(U\) cancels against that of \(U^\dagger\) in the condition.

## The linear system

Let \(B_a\), \(a=1,\dots,d^2\), be Hermitian with \(\operatorname{Tr}B_aB_b=\delta_{ab}\), and let \(m_\alpha(\mathbf q)=\sqrt{n!/\alpha!}\;\mathbf q^\alpha\) be the \(p_n\) monomials of degree \(n\), with \(\alpha!=\alpha_x!\alpha_y!\alpha_z!\). Then
\[
H_n(\mathbf q)=\sum_{a,\alpha}c_{a\alpha}B_a\,m_\alpha(\mathbf q),
\]
and \(c\) is real because \(H_n\) is Hermitian for real \(\mathbf q\). Define \(A\) and \(M\) by
\[
UB_a^{(*)}U^\dagger=\sum_bA_{ba}B_b,\qquad m_\alpha(S\mathbf q)=\sum_\beta M_{\alpha\beta}m_\beta(\mathbf q).
\]
\(A_{ba}=\operatorname{Tr}(B_bUB_a^{(*)}U^\dagger)\) is the trace of a product of two Hermitian matrices and so is real. \(A\) is orthogonal because the map preserves \(\operatorname{Tr}XY\): conjugation by \(U\) does, and \(\operatorname{Tr}X^*Y^*=(\operatorname{Tr}XY)^*=\operatorname{Tr}XY\). For \(M\), the multinomial theorem gives \(m(\mathbf q)\cdot m(\mathbf d)=(\mathbf q\cdot\mathbf d)^n\). Then \(m(\mathbf q)^TM^TM\,m(\mathbf d)=(S\mathbf q\cdot S\mathbf d)^n=m(\mathbf q)\cdot m(\mathbf d)\), and since the monomials are independent the vectors \(m(\mathbf q)\) span the space, so \(M^TM=1\). This is the purpose of the square-root weights. Both matrices multiply without phases: \(A_{12}=A_1A_2\) by the product rule above, and \(m(S_1S_2\mathbf q)=M_1m(S_2\mathbf q)=M_1M_2m(\mathbf q)\).

The left side of the condition is \(\sum c_{a\alpha}A_{ba}B_bm_\alpha\) and the right side is \(\sum c_{b\alpha}B_bM_{\alpha\beta}m_\beta\). Equating coefficients of \(B_bm_\beta\) gives \(Ac=cM\). With \(c\) flattened row by row into a vector,
\[
(A\otimes1-1\otimes M^T)\,c=0 .
\]
Define \(T_gc=A_gcM_g^{-1}\). Then \(T_1T_2c=A_1A_2c(M_1M_2)^{-1}=T_{12}c\), so \(T\) is an ordinary real orthogonal representation of \(\mathcal G\), whatever the phases of \(U\). The condition reads \(T_gc=c\). In a finite group each element is a product of generators without inverses, since an inverse is a positive power; a vector fixed by the \(r\) generators is therefore fixed by all elements. The algorithm follows: build the block above for each generator, stack the blocks into a matrix \(C\), take its singular value decomposition, and read the allowed terms from the right singular vectors of singular value zero. For six bands at \(n=2\) there are \(36\times6=216\) unknowns.

## The count

The average \(\Pi=|\mathcal G|^{-1}\sum_gT_g\) obeys \(T_h\Pi=\Pi\), because multiplying by \(h\) permutes the elements. Its image therefore lies in the fixed space, on which it acts as the identity, so it projects onto that space and the number of real parameters is \(N_n=\operatorname{tr}\Pi\). As a matrix \(T_g=A\otimes M\), since \(M^{-1}=M^T\) and \((AcM^T)_{b\beta}=\sum A_{ba}M_{\beta\alpha}c_{a\alpha}\), so \(\operatorname{tr}T_g=\operatorname{tr}A\,\operatorname{tr}M\).

For \(\operatorname{tr}A\), the \(B_a\) are also a basis over the complex numbers of all \(d\times d\) matrices, so the trace equals that of the complex-linear extension of the map and may be taken over matrix entries. The unitary map is \((UXU^\dagger)_{ij}=\sum U_{ik}X_{kl}U^*_{jl}\); the coefficient of \(X_{ij}\) is \(U_{ii}U^*_{jj}\), and the sum is \(|\operatorname{Tr}U|^2\). For an antiunitary element, \(X^*=X^T\) on Hermitian matrices, and the transpose is complex-linear: \((UX^TU^\dagger)_{ij}=\sum U_{ik}X_{lk}U^*_{jl}\). The coefficient of \(X_{ij}\) has \(l=i\), \(k=j\), and the sum is \(\sum U_{ij}U^*_{ji}=\operatorname{Tr}(UU^*)\). This is the trace of \((UK)^2=UU^*\), and it does not depend on the phase of \(U\).

For \(\operatorname{tr}M\), diagonalize \(S\) over the complex numbers, with eigenvalues \(\lambda_i\). In coordinates \(u_i\) with \(u_i(S\mathbf q)=\lambda_iu_i(\mathbf q)\), the monomial \(u^\alpha\) has eigenvalue \(\lambda^\alpha\), so \(\operatorname{tr}M=h_n=\sum_{|\alpha|=n}\lambda^\alpha\), and a geometric series for each \(i\) gives \(F(t)=\sum_nh_nt^n=\prod_i(1-t\lambda_i)^{-1}=1/\det(1-tS)\). The logarithmic derivative is \(tF'/F=\sum_{k\ge1}t^k\operatorname{tr}S^k\), and comparing powers of \(t\) gives \(nh_n=\sum_{k=1}^n\operatorname{tr}(S^k)\,h_{n-k}\). In particular \(h_1=\operatorname{tr}S\) and \(h_2=[(\operatorname{tr}S)^2+\operatorname{tr}S^2]/2\). Together,
\[
N_n=\frac1{|\mathcal G|}\Big[\sum_{\rm unit}|\operatorname{Tr}U|^2h_n(S)+\sum_{\rm anti}\operatorname{Tr}(UU^*)\,h_n(S)\Big].
\]
The formula uses neither \(A\), \(M\) nor a tolerance, so it checks the numerical null space from outside. It counts allowed terms and says nothing of their sizes.

## Setting: the symmetry matrices

At \(\Gamma\) the matrices come from the angular momentum of the states: \(U=e^{-i\varphi\,\mathbf n\cdot\mathbf J}\) for the rotation \(R\det R\) by \(\varphi\) about \(\mathbf n\), times a sign or orbital factor, and \(U_\Theta=e^{-i\pi J_y}\) in the standard \(|j,m\rangle\) basis. For real orbitals times spin, \(\mathbf J\) is the spin \(\mathbf s\) alone, the orbital factor is a real matrix, and \(U_\Theta=1\otimes e^{-i\pi s_y}\). Away from \(\Gamma\) they depend on the Bloch convention. Take one spinless \(s\) orbital per site \(\boldsymbol\tau_i\) and \(H_{ij}(\mathbf k)=\sum t\,e^{i\mathbf k\cdot\mathbf d}\) over bond vectors \(\mathbf d\) from site \(i\) to site \(j\). An operation maps site \(i\) to \(g(i)\) and \(\mathbf d\) to \(R\mathbf d\) with the same \(t\), and \(R\mathbf k\cdot R\mathbf d=\mathbf k\cdot\mathbf d\), so \(H(R\mathbf k)=PH(\mathbf k)P^T\) with \(P\) the site permutation. Real \(t\) gives \(H(-\mathbf k)=H(\mathbf k)^*\). Since \(\mathbf d=\boldsymbol\tau_j-\boldsymbol\tau_i\) plus a lattice vector, \(H(\mathbf k+\mathbf G)=V_G^\dagger H(\mathbf k)V_G\) with \(V_G=\operatorname{diag}e^{i\mathbf G\cdot\boldsymbol\tau_i}\). With \(S\mathbf k_0=\mathbf k_0+\mathbf G\),
\[
PH(\mathbf k_0+\mathbf q)^{(*)}P^T=H(\mathbf k_0+\mathbf G+S\mathbf q)=V_G^\dagger H(\mathbf k_0+S\mathbf q)V_G ,
\]
so \(U=V_GP\) up to a phase. Omitting \(V_G\) changes the constraints, as the example shows. Supplied matrices can be checked by closing the group: whenever two products reach the same \(S\) and the same unitary or antiunitary type, their matrices \(U,U'\) must obey \(|\operatorname{Tr}U^\dagger U'|=d\), which for unitary matrices means equality up to a phase. This check was asserted in all six cases tabulated below. It is necessary but not sufficient: at the X point treated below, the matrices with \(V_G\) omitted also close, yet they give the wrong constraints. The check presumes that the cell is primitive, so that no pure translation shares \(S=1\) with the identity.

## Setting: time reversal

Bare \(\Theta\) belongs to \(\mathcal G\) when \(-\mathbf k_0\equiv\mathbf k_0\). At the K point of the honeycomb lattice it does not; there \(\mathcal G\) has order 12, half of it products of \(\Theta\) with operations that interchange the valleys. Imposing bare \(\Theta\) there would enforce a relation the crystal does not have, and omitting the products loses a real one: \(N_3\) rises from 2 to 3.

At \(\Gamma\), let \(U_\Theta U_\Theta^*=\theta=\pm1\) and let \(\Theta\) commute with the matrices of the unitary group \(G\), that is \(U_\Theta U_g^*=U_gU_\Theta\). Then \(\Theta g\) has \(U=U_gU_\Theta\), and \(UU^*=U_g(U_\Theta U_g^*)U_\Theta^*=\theta U_g^2\). With \(h_n(-R)=(-1)^nh_n(R)\), \(\chi(g)=\operatorname{Tr}U_g\) and \(\chi(g^2)=\operatorname{Tr}U_g^2\), the trace of the squared matrix (for half-integer spin the matrix chosen for the element \(g^2\) can be \(-U_g^2\), and it must not be used here),
\[
N_n=\frac1{2|G|}\sum_{g\in G}h_n(R)\big[|\chi(g)|^2+(-1)^n\theta\,\chi(g^2)\big].
\]
This form needs the phases of \(U_g\) fixed by the commutation rule; the general formula does not. In the limit of no spatial symmetry, \(N_n=\tfrac12[d^2+(-1)^n\theta d]\,p_n\). For \(d=4\), \(\theta=-1\) this is \((16-4)/2=6\) matrices per monomial at even order and \((16+4)/2=10\) at odd order, as found numerically at \(n=2\) and \(3\).

The table gives \(N_0,\dots,N_4\); in each row the null-space dimension was asserted equal to the character count, and a random null vector at a random \(\mathbf q\) was asserted to obey the condition under each group element.

| case | full group | unitary part |
|---|---|---|
| \(O_h\), \(\Gamma_8\) | 1 0 3 0 6 | 1 0 4 0 10 |
| \(O_h\), \(T_{2g}\otimes\) spin | 2 0 6 0 13 | 2 0 9 0 23 |
| \(T_d\), \(\Gamma_6\) | 1 0 1 1 2 | 1 0 1 2 3 |
| \(T_d\), \(\Gamma_8\) | 1 1 3 4 6 | 1 2 4 7 10 |
| honeycomb K | 1 1 2 2 3 | 1 1 2 3 3 |
| Pn-3m X, spinless \(s\) on O | 1 1 3 2 6 | 1 1 3 3 6 |

Time reversal reduces the count by no fixed factor: it takes 4 to 3, 9 to 6, 2 to 1, and leaves some entries unchanged. The null spaces were also tested against named forms, with sums over cyclic \((i,j,k)\) and \(\{\,,\}\) the anticommutator. For \(\Gamma_8\) of \(O_h\) the three quadratic terms span the Luttinger set \(q^2\), \(\sum q_i^2J_i^2\), \(\sum q_jq_k\{J_j,J_k\}\). The fourth term, present without \(\Theta\), is \(\sum q_jq_kV_i\) with \(V_i=\{J_i,J_j^2-J_k^2\}\); it is odd in \(\mathbf J\) and even in \(\mathbf q\), so \(\Theta\) reverses it. The same \(V_i\) give the linear term \(\sum q_iV_i\) in \(T_d\). The cubic term of \(\Gamma_6\) is the Dresselhaus term \(\sum\sigma_iq_i(q_j^2-q_k^2)\). For \(T_{2g}\otimes\) spin, with \((I_i)_{jk}=-i\epsilon_{ijk}\) in the basis \(yz,zx,xy\), the count is \((432+144)/96=6\) with \(\Theta\) and \(432/48=9\) without. The six are the Suzuki–Hensel set: \(q^2\), \(\sum q_i^2I_i^2\), \(\sum q_jq_k\{I_j,I_k\}\), \(q^2\,\mathbf I\cdot\boldsymbol\sigma\), \(\sum q_i^2I_i\sigma_i\), \(\sum q_jq_k(I_j\sigma_k+I_k\sigma_j)\). The two constants are \(1\) and the spin–orbit term \(\mathbf I\cdot\boldsymbol\sigma\).

The allowed terms at each order are the null space of a linear system built from the symmetry matrices, with time reversal included where it applies, and in all six tabulated cases their number agrees with an independent character formula. What remains is to set the rank tolerance and the order of the expansion, and to work out the X point of the Cu2O structure.

Numbers in the example were calculated in double precision.
